# The square-root diffusion front of extrinsic donors in germanium: test program

```python
"""Sharp donor front in extrinsic germanium.

Result under test: if C_t = (D_s (C/C_s)^2 C_x)_x with C = C_s at x = 0,
the profile ends at x_f = eta0 sqrt(D_s t), and just behind the front
    C/C_s = sqrt(2 v (x_f - x)/D_s),   v = dx_f/dt.
C: donor concentration; C_s: its surface value; n_i: intrinsic carrier density;
D_i: diffusivity at C -> 0; D_s = 2 D_i (C_s/n_i)^2; eta = x/sqrt(D_s t).
Scaled calculations use C_s = D_s = t = 1.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp, cumulative_trapezoid, quad
from scipy.linalg import solve_banded

# ---------- power series of w = (f/eta0)^2 in s = 1 - eta/eta0 ----------
n_terms = 40
a = np.zeros(n_terms + 1)
a[1] = 1.0
for n in range(1, n_terms):
    total = 0.5 * n * a[n]
    for i in range(2, n + 1):
        j = n + 2 - i
        total += (j * (j - 1) + 0.5 * i * j) * a[i] * a[j]
    a[n + 1] = -total / ((n + 1) * (n + 0.5))
w_surface = a.sum()
slope_surface = np.sum(np.arange(n_terms + 1) * a)
eta0 = 1 / np.sqrt(w_surface)
surface_flux = eta0**2 * np.sqrt(w_surface) * slope_surface / 2
assert abs(a[-1]) < 1e-10


def similarity_profile(eta):
    s = np.clip(1 - np.asarray(eta) / eta0, 0, 1)
    w = np.polynomial.polynomial.polyval(s, a)
    return eta0 * np.sqrt(np.maximum(w, 0))


# ---------- independent shooting from the surface ----------
# With f as independent variable and q = f^2 df/deta:
# deta/df = f^2/q and dq/df = -eta/2. The sum q + eta f/2 rises as f falls.
# It crosses zero only if the profile levels off at a positive concentration.
def levels_off(f, state):
    return state[1] + state[0] * f / 2


levels_off.terminal = True


def shoot(flux):
    """Depth reached at f = 1e-4, or None if the profile levels off."""
    sol = solve_ivp(lambda f, s: [f**2 / s[1], -s[0] / 2], (1.0, 1e-4),
                    [0.0, -flux], method="DOP853", events=levels_off,
                    rtol=1e-10, atol=1e-12)
    if len(sol.t_events[0]):
        return None
    assert sol.success
    return sol.y[0, -1]


low, high = 0.2, 0.8
front_shot = shoot(high)
assert shoot(low) is None and front_shot is not None
for _ in range(32):
    middle = (low + high) / 2
    hit = shoot(middle)
    if hit is None:
        low = middle
    else:
        high, front_shot = middle, hit
assert abs(high - surface_flux) < 1e-6
assert abs(front_shot - eta0) < 1e-6


# ---------- time-dependent finite-volume solution ----------
cells, length = 800, 2.0
dx = length / cells
x = (np.arange(cells) + 0.5) * dx


def anneal(potential):
    """potential(C) is the integral of D dC; returns the profile at t = 1."""
    p_surface = float(potential(np.array([1.0]))[0])

    def rhs(time, c):
        p = potential(c)
        flux = np.zeros(cells + 1)
        flux[0] = 2 * (p_surface - p[0]) / dx
        flux[1:-1] = (p[:-1] - p[1:]) / dx
        return (flux[:-1] - flux[1:]) / dx

    sol = solve_ivp(rhs, (0, 1), np.zeros(cells), method="LSODA",
                    t_eval=[1.0], rtol=1e-6, atol=1e-8, lband=1, uband=1)
    assert sol.success
    return sol.y[:, -1]


c_ideal = anneal(lambda c: c**3 / 3)
square_error = np.max(np.abs(c_ideal**2 - similarity_profile(x)**2))
assert square_error < 0.01
behind = eta0 - x
window = (behind > 0.05) & (behind < 0.2)
exponent = np.polyfit(np.log(behind[window]), np.log(c_ideal[window]), 1)[0]
near = (behind > 0.04) & (behind < 0.08)
amplitude = np.mean(c_ideal[near]**2 / (eta0 * behind[near]))
assert abs(exponent - 0.5) < 0.02
assert abs(amplitude - 1) < 0.03
inside = x < eta0
slack = 0.006   # about two cells of front displacement
assert np.all(c_ideal[inside]**2 >= (eta0**2 - x[inside]**2) / 2 - slack)
assert np.all(c_ideal[inside]**2 <= eta0 * (eta0 - x[inside]) + slack)
dose_scaled = c_ideal.sum() * dx
assert abs(dose_scaled - 2 * surface_flux) < 0.005

# ---------- exact fixed-dose solution, checked symbolically ----------
xs, ts, ds, amp = sp.symbols("x t D A", positive=True)
edge = amp * ts**sp.Rational(1, 4)
square = (edge**2 - xs**2) / (4 * ds * ts)
u = sp.sqrt(square)
residual = sp.diff(u, ts) - ds * sp.diff(square * sp.diff(u, xs), xs)
assert sp.simplify(residual * u) == 0   # u is nonzero behind the front
edge_slope = sp.diff(square, xs).subs(xs, edge)
assert sp.simplify(edge_slope + 2 * sp.diff(edge, ts) / ds) == 0


# ---------- diffusivity from pair mass action and drift ----------
def pair_diffusivity(r, nc):
    """r = n_i/C_s, nc = N_c/C_s; returns C, n and D/D_s."""
    n = np.linspace(r, 1.05, 20001)
    activity = n * np.exp((n - r) / (np.sqrt(8) * nc))
    c = n - r**2 / activity
    pairs = c * (activity / r)**2
    d = (np.gradient(pairs, c, edge_order=2)
         - pairs * np.gradient(np.log(activity), c, edge_order=2))
    return c, n, d * r**2 / 2


def anneal_pairs(r, nc):
    c, n, d = pair_diffusivity(r, nc)
    table = cumulative_trapezoid(d, c, initial=0)
    return anneal(lambda value: np.interp(value, c, table))


# ---------- example: P in Ge near 600 C, rough round parameters ----------
temperature = 873.15          # K
c_s, n_i = 3e19, 2e18         # cm^-3
d_i = 3e-16                   # cm2/s
n_c = 5e19                    # cm^-3
eps_r = 16.0
hours = 4.0
band_shift = 0.020            # eV, rough lowering of conduction-band edge
seconds = hours * 3600
ratio = n_i / c_s
d_s = 2 * d_i / ratio**2
scale_nm = np.sqrt(d_s * seconds) * 1e7
x_f = eta0 * scale_nm
speed = x_f / (2 * seconds)   # nm/s
tail_nm = d_i * 1e14 / speed
dose = 2 * surface_flux * c_s * scale_nm * 1e-7
kt_ev = const.k * temperature / const.e

c_tab, n_tab, d_tab = pair_diffusivity(ratio, np.inf)
field_factor = 1 + c_tab / np.sqrt(c_tab**2 + 4 * ratio**2)
assert np.allclose(d_tab, n_tab**2 * field_factor / 2, rtol=1e-3)
c_lim, _, d_lim = pair_diffusivity(0.01, np.inf)
assert abs(np.interp(1.0, c_lim, d_lim) - 1) < 1e-3

# Low-concentration tail, tested where the grid resolves it.
r_test = 0.2
c_test = anneal_pairs(r_test, np.inf)
good = c_test > 1e-5
x_good, log_c = x[good], np.log(c_test[good])
index = np.argmin(np.abs(log_c - np.log(0.02 * r_test)))
tail_slope = np.gradient(log_c, x_good)[index]
tail_ratio = tail_slope / (-x_good[index] / r_test**2)
assert abs(tail_ratio - 1) < 0.08   # next terms are a few percent

# Degeneracy correction against the Fermi integral.
filling = c_s / n_c
fermi = np.log(filling) + filling / np.sqrt(8)
integral = quad(lambda e: np.sqrt(e) / (1 + np.exp(e - fermi)), 0, 50)[0]
assert abs(2 / np.sqrt(np.pi) * integral / filling - 1) < 0.005

c_finite = anneal_pairs(ratio, np.inf)
c_degenerate = anneal_pairs(ratio, n_c / c_s)
c_deg, _, d_deg = pair_diffusivity(ratio, n_c / c_s)
d_ratio = np.interp(1.0, c_deg, d_deg) / np.interp(1.0, c_tab, d_tab)


def depth_at(profile, level):
    return scale_nm * np.interp(-level, -profile, x)


# ---------- Poisson equation for the frozen square-root donor profile ----------
z = np.linspace(-40, 200, 2401)   # nm behind the front
dz = z[1] - z[0]
donors = eta0 * np.sqrt(np.maximum(z, 0) / x_f) / ratio   # units of n_i
l2 = (eps_r * const.epsilon_0 * const.k * temperature
      / (const.e**2 * n_i * 1e6)) * 1e18   # nm^2
phi = np.arcsinh(donors / 2)
for _ in range(60):
    defect = np.zeros_like(z)
    defect[1:-1] = (l2 * (phi[2:] - 2 * phi[1:-1] + phi[:-2]) / dz**2
                    - 2 * np.sinh(phi[1:-1]) + donors[1:-1])
    band = np.zeros((3, len(z)))
    band[1] = -2 * l2 / dz**2 - 2 * np.cosh(phi)
    band[0, 2:] = l2 / dz**2
    band[2, :-2] = l2 / dz**2
    band[1, 0] = band[1, -1] = 1
    change = solve_banded((1, 1), band, -defect)
    phi += change
    if np.max(np.abs(change)) < 1e-11:
        break
assert np.max(np.abs(change)) < 1e-9


def imbalance(distance):
    k = np.argmin(np.abs(z - distance))
    return (donors[k] - 2 * np.sinh(phi[k])) / donors[k]


k100 = np.argmin(np.abs(z - 100))
imbalance_formula = l2 / donors[k100] / (2 * z[k100]**2)
# Holes, absent from the estimate, change it by several percent here.
assert abs(imbalance(100) / imbalance_formula - 1) < 0.15
n_front = np.exp(phi[np.argmin(np.abs(z))])

# ---------- output ----------
print("SCALED PROBLEM")
print(f"series coefficients a2, a3, a4: {a[2]:.6f}, {a[3]:.6f}, {a[4]:.6f}")
print(f"w at surface: {w_surface:.6f}")
print(f"front eta0, series: {eta0:.5f}")
print(f"front eta0, shooting: {front_shot:.5f}")
print(f"surface flux, series / shooting: {surface_flux:.5f} / {high:.5f}")
print(f"dose integral, series / time-dependent: "
      f"{2*surface_flux:.4f} / {dose_scaled:.4f}")
print(f"front exponent, time-dependent: {exponent:.4f}")
print(f"C^2 / square-root law squared near front: {amplitude:.4f}")
print(f"largest error in (C/C_s)^2: {square_error:.5f}")
print(f"tail slope / predicted, test n_i/C_s={r_test}: {tail_ratio:.3f}")
print("EXAMPLE: P in Ge, rough round parameters")
print(f"temperature: {temperature:.2f} K; time: {hours:.1f} h")
print(f"C_s: {c_s:.2e} cm^-3; n_i: {n_i:.2e} cm^-3")
print(f"D_i: {d_i:.2e} cm2/s; D_s: {d_s:.3e} cm2/s")
print(f"diffusion length sqrt(D_s t): {scale_nm:.1f} nm")
print(f"front depth: {x_f:.1f} nm = {x_f/1000:.4f} um")
print(f"front speed at end: {speed*60:.3f} nm/min")
print(f"donor dose: {dose:.3e} cm^-2")
print("Behind ideal front: C in 1e19 cm^-3")
print("distance nm | root law | similarity | finite n_i")
for distance in (20, 50, 100, 200):
    eta = (x_f - distance) / scale_nm
    root = c_s * eta0 * np.sqrt(distance / x_f) / 1e19
    full = c_s * similarity_profile(eta) / 1e19
    finite = c_s * np.interp(eta, x, c_finite) / 1e19
    print(f"{distance:4d} | {root:.3f} | {full:.3f} | {finite:.3f}")
print("NEGLECTED EFFECTS")
print(f"intrinsic tail length D_i/v: {tail_nm:.2f} nm")
print(f"tail length / front depth: {tail_nm/x_f:.5f}")
print("Depth in nm: ideal | finite n_i | also degenerate")
for level in (1e19, n_i):
    values = [depth_at(c, level / c_s)
              for c in (c_ideal, c_finite, c_degenerate)]
    print(f"C={level:.1e} cm^-3: " + " | ".join(f"{v:.1f}" for v in values))
print(f"N_c used: {n_c:.1e} cm^-3; C_s/N_c: {filling:.2f}")
print(f"surface D ratio from degeneracy: {d_ratio:.3f}")
print(f"kT: {kt_ev:.5f} eV; rough band shift: {band_shift:.3f} eV")
print(f"vacancy-charge factor from band shift: "
      f"{np.exp(-2*band_shift/kt_ev):.3f}")
print(f"relative permittivity used: {eps_r:.1f}")
print(f"intrinsic Debye length: {np.sqrt(l2/2):.2f} nm")
print(f"electron density at frozen front / n_i: {n_front:.3f}")
for distance in (5, 10, 20, 100):
    print(f"charge imbalance / C at {distance} nm: "
          f"{100*imbalance(distance):.3f} %")
print(f"imbalance estimate at 100 nm: {100*imbalance_formula:.3f} %")
print("PASS")
```

It prints:

```
SCALED PROBLEM
series coefficients a2, a3, a4: -0.166667, 0.007407, 0.000441
w at surface: 0.841186
front eta0, series: 1.09032
front eta0, shooting: 1.09032
surface flux, series / shooting: 0.37653 / 0.37653
dose integral, series / time-dependent: 0.7531 / 0.7531
front exponent, time-dependent: 0.4914
C^2 / square-root law squared near front: 0.9907
largest error in (C/C_s)^2: 0.00022
tail slope / predicted, test n_i/C_s=0.2: 0.991
EXAMPLE: P in Ge, rough round parameters
temperature: 873.15 K; time: 4.0 h
C_s: 3.00e+19 cm^-3; n_i: 2.00e+18 cm^-3
D_i: 3.00e-16 cm2/s; D_s: 1.350e-13 cm2/s
diffusion length sqrt(D_s t): 440.9 nm
front depth: 480.7 nm = 0.4807 um
front speed at end: 1.002 nm/min
donor dose: 9.961e+14 cm^-2
Behind ideal front: C in 1e19 cm^-3
distance nm | root law | similarity | finite n_i
  20 | 0.667 | 0.665 | 0.708
  50 | 1.055 | 1.046 | 1.061
 100 | 1.492 | 1.466 | 1.471
 200 | 2.110 | 2.037 | 2.037
NEGLECTED EFFECTS
intrinsic tail length D_i/v: 1.80 nm
tail length / front depth: 0.00374
Depth in nm: ideal | finite n_i | also degenerate
C=1.0e+19 cm^-3: 435.1 | 436.8 | 523.1
C=2.0e+18 cm^-3: 478.9 | 485.7 | 568.8
N_c used: 5.0e+19 cm^-3; C_s/N_c: 0.60
surface D ratio from degeneracy: 1.644
kT: 0.07524 eV; rough band shift: 0.020 eV
vacancy-charge factor from band shift: 0.588
relative permittivity used: 16.0
intrinsic Debye length: 4.08 nm
electron density at frozen front / n_i: 1.357
charge imbalance / C at 5 nm: 10.579 %
charge imbalance / C at 10 nm: 5.131 %
charge imbalance / C at 20 nm: 1.122 %
charge imbalance / C at 100 nm: 0.021 %
imbalance estimate at 100 nm: 0.022 %
PASS
```
